# Neutral Fluxes in a Trench: View-Factor Equations, Particle Balance and Errors: verification in Python

```python
"""Neutral fluxes in a long rectangular trench with diffuse re-emission.

Result under test: the arriving fluxes G_i (in units of the incident flux) obey
    G_i = F_io + sum_j F_ij (1 - s_j) G_j
and then absorbed + escaped = incoming:
    sum_i L_i s_i G_i + sum_i L_i (1 - s_i) G_i F_io = width.
L_i: element length; s_i: sticking probability; F_ij: fraction of the diffuse
emission of element i that lands on element j; o: the trench opening.
View factors come from crossed strings. They are checked by quadrature of the
cosine law, and the fluxes by a three-dimensional particle simulation.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad


def build_trench(width, depth, n_side, n_bottom):
    """Elements run down the left wall, along the bottom, up the right wall."""
    down = np.linspace(depth, 0.0, n_side + 1)
    across = np.linspace(0.0, width, n_bottom + 1)
    left = np.column_stack([np.zeros(n_side + 1), down])
    bottom = np.column_stack([across, np.zeros(n_bottom + 1)])
    right = np.column_stack([np.full(n_side + 1, width), down[::-1]])
    start = np.vstack([left, bottom[1:], right[1:]])  # last one starts opening
    end = np.roll(start, -1, axis=0)

    def distance(p, q):
        return np.hypot(p[:, None, 0] - q[None, :, 0],
                        p[:, None, 1] - q[None, :, 1])

    exchange = 0.5 * (distance(start, start) + distance(end, end)
                      - distance(start, end) - distance(end, start))
    np.fill_diagonal(exchange, 0.0)
    length = np.hypot(*(end - start).T)
    factor = exchange / length[:, None]
    return dict(start=start, end=end, exchange=exchange, length=length[:-1],
                F=factor[:-1, :-1], Fo=factor[:-1, -1], width=width,
                n_side=n_side, n_bottom=n_bottom)


def sticking(trench, s_wall, s_bottom):
    n = trench["n_side"]
    s = np.full(len(trench["length"]), float(s_wall))
    s[n:n + trench["n_bottom"]] = s_bottom
    return s


def solve_flux(F, Fo, s):
    return np.linalg.solve(np.eye(len(s)) - F * (1.0 - s)[None, :], Fo)


def balance(trench, s, flux):
    """Absorbed and escaped fractions of the incoming particles."""
    arrivals = trench["length"] * flux / trench["width"]
    return np.sum(arrivals * s), np.sum(arrivals * (1 - s) * trench["Fo"])


def summary(trench, s, flux):
    n, nb = trench["n_side"], trench["n_bottom"]
    absorbed, escaped = balance(trench, s, flux)
    return dict(absorbed=absorbed, escaped=escaped,
                bottom=flux[n:n + nb].mean(),
                wall_top=flux[:n // 10].mean(),
                wall_low=flux[n - n // 10:n].mean())


def bottom_flux(width, depth, s_value):
    t = build_trench(width, depth, 200, 25)
    s = sticking(t, s_value, s_value)
    return summary(t, s, solve_flux(t["F"], t["Fo"], s))["bottom"]


def simulate(width, depth, s_wall, s_bottom, count, seed):
    """Follow particles in three dimensions, without any view factor."""
    rng = np.random.default_rng(seed)

    def cosine_direction(n):
        normal = np.sqrt(1.0 - rng.random(n))
        tangent = np.sqrt(1.0 - normal**2)
        angle = 2 * np.pi * rng.random(n)
        return normal, tangent * np.cos(angle), tangent * np.sin(angle)

    ids = np.arange(count)
    x, y, z = rng.random(count) * width, np.full(count, depth), np.zeros(count)
    normal, ux, uz = cosine_direction(count)
    uy = -normal
    names = ("absorbed", "escaped", "bottom", "wall_top", "wall_low", "path")
    tally = {name: np.zeros(count) for name in names}
    axial = []
    while ids.size:
        to_side = np.where(ux > 0, width - x, -x) / ux
        to_end = np.where(uy > 0, depth - y, -y) / uy
        side = to_side < to_end
        step = np.minimum(to_side, to_end)
        x, y, z = x + ux * step, y + uy * step, z + uz * step
        tally["path"][ids] += step
        out = ~side & (uy > 0)
        floor = ~side & (uy < 0)
        tally["escaped"][ids[out]] = 1
        tally["bottom"][ids[floor]] += 1
        band = width / (2 * 0.1 * depth)
        tally["wall_top"][ids[side & (y > 0.9 * depth)]] += band
        tally["wall_low"][ids[side & (y < 0.1 * depth)]] += band
        axial.append(np.abs(z[floor]))
        stuck = ~out & (rng.random(ids.size) < np.where(floor, s_bottom, s_wall))
        tally["absorbed"][ids[stuck]] = 1
        keep = ~out & ~stuck
        ids, x, y, z, side = ids[keep], x[keep], y[keep], z[keep], side[keep]
        right = ux[keep] > 0
        normal, along, uz = cosine_direction(ids.size)
        x = np.where(side, np.where(right, width, 0.0), x)
        y = np.where(side, y, 0.0)
        ux = np.where(side, np.where(right, -normal, normal), along)
        uy = np.where(side, along, normal)
    result = {k: (v.mean(), v.std() / math.sqrt(count)) for k, v in tally.items()}
    return result, np.concatenate(axial)


# Cosine law integrated along the trench axis gives the line kernel.
r_test, c1, c2 = 1.7, 0.6, 0.35
line = quad(lambda q: c1 * c2 * r_test**2 / (np.pi * (r_test**2 + q**2)**2),
            -np.inf, np.inf)[0]
assert abs(line - c1 * c2 / (2 * r_test)) < 1e-8

# Crossed strings against double quadrature of that kernel.
small = build_trench(1.0, 2.0, 4, 2)


def exchange_by_quadrature(i, j):
    (ax, ay), (bx, by) = small["start"][i], small["end"][i]
    (cx, cy), (dx, dy) = small["start"][j], small["end"][j]
    li, lj = math.hypot(bx - ax, by - ay), math.hypot(dx - cx, dy - cy)

    def kernel(v, u):
        rx = cx + v * (dx - cx) - ax - u * (bx - ax)
        ry = cy + v * (dy - cy) - ay - u * (by - ay)
        r = math.hypot(rx, ry)
        cos_i = (-(by - ay) * rx + (bx - ax) * ry) / (li * r)
        cos_j = ((dy - cy) * rx - (dx - cx) * ry) / (lj * r)
        return li * lj * cos_i * cos_j / (2 * r)
    return dblquad(kernel, 0, 1, 0, 1, epsabs=1e-8, epsrel=1e-7)[0]


string_error = max(abs(exchange_by_quadrature(i, j) - small["exchange"][i, j])
                   for i, j in [(0, 7), (1, 4), (3, 4), (2, 10), (5, 10)])
assert string_error < 1e-6

# Worked example: rough typical low-pressure SiO2 deposition conditions.
width, depth, s0 = 200.0, 1000.0, 0.05          # nm, nm, sticking
temperature, pressure_torr = 1000.0, 0.5        # K, Torr
growth_nm_min, liner = 10.0, 20.0               # nm/min, nm
mass_u, diameter_nm = 208.3, 0.8                # parent molecule, rough size
density, molar_mass = 2.2, 60.08                # SiO2: g/cm3, g/mol

trench = build_trench(width, depth, 200, 25)
F, Fo, L = trench["F"], trench["Fo"], trench["length"]
closure_error = np.max(np.abs(F.sum(axis=1) + Fo - 1))
assert closure_error < 1e-11
assert np.allclose(L[:, None] * F, (L[:, None] * F).T, atol=1e-11)
s = sticking(trench, s0, s0)
flux = solve_flux(F, Fo, s)
main = summary(trench, s, flux)
defect = main["absorbed"] + main["escaped"] - 1
assert abs(defect) < 1e-10

# Limits: no absorption gives uniform flux; full absorption gives direct flux.
assert np.allclose(solve_flux(F, Fo, 0 * s), 1.0, atol=1e-9)
direct_bottom = math.sqrt(1 + (depth / width)**2) - depth / width
assert abs(bottom_flux(width, depth, 1.0) - direct_bottom) < 1e-11

# Mesh refinement.
fine = build_trench(width, depth, 400, 50)
s_fine = sticking(fine, s0, s0)
fine_result = summary(fine, s_fine, solve_flux(fine["F"], fine["Fo"], s_fine))
mesh_shift = {k: fine_result[k] - main[k] for k in main}
assert max(abs(v) for v in mesh_shift.values()) < 1e-3

# Particle simulation, for equal and for unequal sticking (5 standard errors).
particles = 300000
mc, axial = simulate(width, depth, s0, s0, particles, 11)
s_uneven = sticking(trench, 0.02, 0.5)
uneven = summary(trench, s_uneven, solve_flux(F, Fo, s_uneven))
assert abs(uneven["absorbed"] + uneven["escaped"] - 1) < 1e-10
mc_uneven, _ = simulate(width, depth, 0.02, 0.5, particles, 12)
for matrix_result, simulated in ((main, mc), (uneven, mc_uneven)):
    for name, value in matrix_result.items():
        mean, error = simulated[name]
        assert abs(mean - value) < 5 * error + 2e-4, (name, mean, error, value)

# During iteration the balance defect equals the next change in arrivals.
current, sweeps = Fo.copy(), 0
while True:
    following = Fo + F @ ((1 - s) * current)
    missing = 1 - sum(balance(trench, s, current))
    change = np.sum(L * (following - current)) / width
    assert abs(missing - change) < 1e-10
    if missing < 1e-6:
        break
    current, sweeps = following, sweeps + 1
    assert sweeps < 5000
iteration_error = np.max(np.abs(current - flux))
assert iteration_error < 1e-4

# Faults that the balance detects: midpoint kernel and transposed matrix.
start, end = trench["start"][:-1], trench["end"][:-1]
middle, tangent = (start + end) / 2, (end - start) / L[:, None]
inward = np.column_stack([-tangent[:, 1], tangent[:, 0]])
gap = middle[None, :, :] - middle[:, None, :]
r = np.hypot(gap[..., 0], gap[..., 1])
np.fill_diagonal(r, 1.0)
cos_out = np.einsum("ijk,ik->ij", gap, inward) / r
cos_in = -np.einsum("ijk,jk->ij", gap, inward) / r
F_mid = cos_out * cos_in * L[None, :] / (2 * r)
defect_mid = sum(balance(trench, s, solve_flux(F_mid, Fo, s))) - 1
defect_transposed = sum(balance(trench, s, solve_flux(F.T, Fo, s))) - 1
assert abs(defect_mid) > 1e-4 and abs(defect_transposed) > 1e-3

# A fault that it misses: one element per surface.
coarse = build_trench(width, depth, 1, 1)
s_coarse = sticking(coarse, s0, s0)
flux_coarse = solve_flux(coarse["F"], coarse["Fo"], s_coarse)
absorbed_coarse, escaped_coarse = balance(coarse, s_coarse, flux_coarse)
defect_coarse = absorbed_coarse + escaped_coarse - 1
assert abs(defect_coarse) < 1e-12
assert abs(flux_coarse[1] - main["bottom"]) > 10 * abs(mesh_shift["bottom"])

# Physical fluxes and sizes of neglected effects.
mass = mass_u * const.atomic_mass
thermal = const.k * temperature
pressure = pressure_torr * const.torr
units_per_m3 = density * 1e6 / molar_mass * const.N_A
growth_flux = growth_nm_min * 1e-9 / 60 * units_per_m3
incident = growth_flux / s0
parent_flux = pressure / math.sqrt(2 * np.pi * mass * thermal)
partial_torr = incident / parent_flux * pressure_torr
incoming_per_um = incident * width * 1e-9 * 1e-6
free_path_nm = 1e9 * thermal / (math.sqrt(2) * np.pi
                                * (diameter_nm * 1e-9)**2 * pressure)
mean_speed = math.sqrt(8 * thermal / (np.pi * mass))
flight_time = mc["path"][0] * 1e-9 / mean_speed
wall_mean = flux[:200].mean()
new_width = width - 2 * liner * wall_mean
new_depth = depth + liner * (1 - main["bottom"])
lined_bottom = bottom_flux(new_width, new_depth, s0)
parent_probability = 0.5 * growth_flux / parent_flux
parent_bottom = bottom_flux(width, depth, parent_probability)
mixed_bottom = 0.5 * (main["bottom"] + parent_bottom)

print(f"Trench width, depth: {width:.0f}, {depth:.0f} nm; sticking {s0}")
print(f"Gas: {temperature:.0f} K, {pressure_torr} Torr, mass {mass_u} u")
print(f"Rough molecular diameter: {diameter_nm} nm")
print(f"SiO2: {density} g/cm3, {molar_mass} g/mol")
print(f"Flat growth rate: {growth_nm_min:.0f} nm/min")
print(f"Incident intermediate flux: {incident*1e-4:.3e} /cm2/s")
print(f"Intermediate partial pressure: {partial_torr:.2e} Torr")
print(f"String vs quadrature, max error: {string_error:.1e} (width 1)")
print(f"Closure, max error: {closure_error:.1e}")
print("Three elements (left wall, bottom, right wall):")
print(f"  F bottom-opening {coarse['Fo'][1]:.5f}, "
      f"bottom-wall {coarse['F'][1, 0]:.5f}")
print(f"  F wall-opening {coarse['Fo'][0]:.5f}, "
      f"wall-bottom {coarse['F'][0, 1]:.5f}")
print(f"  F wall-wall {coarse['F'][0, 2]:.5f}")
print(f"  flux/incident: wall {flux_coarse[0]:.5f}, bottom {flux_coarse[1]:.5f}")
print(f"  absorbed {absorbed_coarse:.5f}, escaped {escaped_coarse:.5f}")
print(f"  balance defect {defect_coarse:.1e}")
print(f"Fine model: {len(L)} elements; wall {L[0]:.0f} nm, bottom {L[200]:.0f} nm")
print("Quantity: matrix | shift on halving mesh | simulation +- error")
for name in main:
    print(f"  {name}: {main[name]:.5f} | {mesh_shift[name]:+.1e} | "
          f"{mc[name][0]:.4f} +- {mc[name][1]:.4f}")
print(f"Mean wall flux/incident: {wall_mean:.4f}")
print(f"Balance defect: {defect:.1e}")
print(f"Incoming: {incoming_per_um:.4e} /s per um of trench")
print(f"Absorbed: {incoming_per_um*main['absorbed']:.4e} /s per um")
print(f"Escaped: {incoming_per_um*main['escaped']:.4e} /s per um")
print("Unequal sticking (wall 0.02, bottom 0.5): matrix | simulation")
for name in ("absorbed", "escaped", "bottom"):
    print(f"  {name}: {uneven[name]:.5f} | {mc_uneven[name][0]:.4f} "
          f"+- {mc_uneven[name][1]:.4f}")
print(f"Simulated particles per case: {particles}")
print(f"Sweeps to defect below 1e-6: {sweeps}; flux error {iteration_error:.1e}")
print(f"Defect, midpoint kernel: {defect_mid:+.2e}")
print(f"Defect, transposed matrix: {defect_transposed:+.2e}")
print(f"Bottom flux at full sticking: {direct_bottom:.5f}")
for value in (0.025, 0.1):
    print(f"Bottom flux at sticking {value}: "
          f"{bottom_flux(width, depth, value):.4f}")
print(f"Mean free path: {free_path_nm/1000:.1f} um")
print(f"Mean path in trench: {mc['path'][0]/1000:.3f} um")
print(f"Gas collisions per molecule: {mc['path'][0]/free_path_nm:.3f}")
print(f"Mean speed: {mean_speed:.0f} m/s; flight time {flight_time*1e9:.2f} ns")
print(f"Time to grow 1 nm on flat surface: {60/growth_nm_min:.1f} s")
print(f"Axial travel at bottom hits: median {np.median(axial):.0f} nm, "
      f"95% below {np.percentile(axial, 95):.0f} nm")
print(f"After {liner:.0f} nm liner: width {new_width:.1f}, depth {new_depth:.1f} nm")
print(f"  bottom flux/incident then: {lined_bottom:.4f}")
print(f"Parent reaction probability for half growth: {parent_probability:.2e}")
print(f"  bottom/flat growth: parent {parent_bottom:.5f}, mixed {mixed_bottom:.4f}")
print("OK")
```

Running it gives:

```
Trench width, depth: 200, 1000 nm; sticking 0.05
Gas: 1000 K, 0.5 Torr, mass 208.3 u
Rough molecular diameter: 0.8 nm
SiO2: 2.2 g/cm3, 60.08 g/mol
Flat growth rate: 10 nm/min
Incident intermediate flux: 7.351e+15 /cm2/s
Intermediate partial pressure: 9.55e-05 Torr
String vs quadrature, max error: 2.8e-16 (width 1)
Closure, max error: 1.8e-13
Three elements (left wall, bottom, right wall):
  F bottom-opening 0.09902, bottom-wall 0.45049
  F wall-opening 0.09010, wall-bottom 0.09010
  F wall-wall 0.81980
  flux/incident: wall 0.66638, bottom 0.66939
  absorbed 0.36666, escaped 0.63334
  balance defect 0.0e+00
Fine model: 425 elements; wall 5 nm, bottom 8 nm
Quantity: matrix | shift on halving mesh | simulation +- error
  absorbed: 0.32936 | -2.8e-06 | 0.3289 +- 0.0009
  escaped: 0.67064 | +2.8e-06 | 0.6711 +- 0.0009
  bottom: 0.55339 | -5.5e-06 | 0.5528 +- 0.0021
  wall_top: 0.80795 | +7.3e-07 | 0.8091 +- 0.0018
  wall_low: 0.51298 | -6.0e-06 | 0.5117 +- 0.0024
Mean wall flux/incident: 0.6034
Balance defect: -3.4e-13
Incoming: 1.4701e+07 /s per um of trench
Absorbed: 4.8420e+06 /s per um
Escaped: 9.8592e+06 /s per um
Unequal sticking (wall 0.02, bottom 0.5): matrix | simulation
  absorbed: 0.33745 | 0.3360 +- 0.0009
  escaped: 0.66255 | 0.6640 +- 0.0009
  bottom: 0.45318 | 0.4540 +- 0.0014
Simulated particles per case: 300000
Sweeps to defect below 1e-6: 115; flux error 9.8e-07
Defect, midpoint kernel: +4.40e-03
Defect, transposed matrix: +4.30e-03
Bottom flux at full sticking: 0.09902
Bottom flux at sticking 0.025: 0.7140
Bottom flux at sticking 0.1: 0.3815
Mean free path: 72.8 um
Mean path in trench: 2.432 um
Gas collisions per molecule: 0.033
Mean speed: 319 m/s; flight time 7.63 ns
Time to grow 1 nm on flat surface: 6.0 s
Axial travel at bottom hits: median 526 nm, 95% below 2102 nm
After 20 nm liner: width 175.9, depth 1008.9 nm
  bottom flux/incident then: 0.5014
Parent reaction probability for half growth: 4.78e-06
  bottom/flat growth: parent 0.99992, mixed 0.7767
OK
```
